# Logarithmic donor binding when the transverse mass is heavy

Suppose that the binding energy of a donor is estimated by putting one average mass into the hydrogen formula, and that the transverse mass $m_t$ is then raised while the longitudinal mass $m_l$ is held fixed. The geometric mean $(m_t^2m_l)^{1/3}$ makes the binding grow without limit as a power of $m_t$. The harmonic mean $3/(2/m_t+1/m_l)$ makes it saturate at three times the value for mass $m_l$. Both are wrong in this limit. The binding does grow without limit, but only as the square of a logarithm, which neither average reproduces.

Take one parabolic valley with its axis along $z$, an isotropic static permittivity $\epsilon$ and a point donor of charge $+e$. The effective-mass Hamiltonian is

$$
\mathcal H=-\frac{\hbar^2}{2m_l}\partial_Z^2-\frac{\hbar^2}{2m_t}\left(\partial_X^2+\partial_Y^2\right)-\frac{e^2}{4\pi\epsilon\,|\mathbf R|}.
$$

Measure lengths in $a_l=4\pi\epsilon\hbar^2/(m_le^2)$ and energies in the longitudinal Rydberg $\mathrm{Ry}_l=\hbar^2/(2m_la_l^2)$. Since $e^2/(4\pi\epsilon a_l)=\hbar^2/(m_la_l^2)=2\,\mathrm{Ry}_l$, the scaled Hamiltonian is

$$
H=-\partial_z^2-\beta\nabla_\perp^2-\frac2r,\qquad \beta=\frac{m_l}{m_t},\qquad r=\sqrt{\rho^2+z^2}.
$$

Write the ground energy as $-w$, so that $w>0$ is the binding in $\mathrm{Ry}_l$, and put $L=\ln(m_t/m_l)=-\ln\beta$. The result to be proved is

$$
w=L^2-2L\ln L+O(L),\qquad L\to\infty .
$$

Thus $w/L^2\to1$. The proof encloses $w$ between two bounds and does not assume that the transverse and longitudinal motions separate.

A trial state bounds the binding from below. Take $\psi\propto e^{-\rho^2/2b^2}e^{-\kappa|z|}$ with $b,\kappa>0$. Its normalized densities are $e^{-\rho^2/b^2}/(\pi b^2)$ in the plane and $\kappa e^{-2\kappa|z|}$ along the axis. The longitudinal factor has a derivative of magnitude $\kappa$ times itself, so it contributes $\kappa^2$ to the kinetic energy. The transverse gradient has magnitude $\rho/b^2$ times the function, and $\langle\rho^2\rangle=b^2$, so it contributes $\beta\langle\rho^2\rangle/b^4=\beta/b^2$.

For the attraction, first average over $z$ at fixed $\rho$. This gives $2\kappa J(\rho)$, where, after integration by parts,

$$
J(\rho)=\int_0^\infty\frac{e^{-2\kappa z}}{\sqrt{z^2+\rho^2}}\,dz
=2\kappa\int_0^\infty e^{-2\kappa z}\,\operatorname{arsinh}\frac z\rho\,dz .
$$

The boundary terms vanish because $\operatorname{arsinh}0=0$ and the exponential wins at infinity. Now $\operatorname{arsinh}x=\ln(x+\sqrt{1+x^2})\ge\ln 2x$. With $t=2\kappa z$ and $\int_0^\infty e^{-t}\ln t\,dt=-\gamma$, where $\gamma$ is Euler's constant,

$$
J(\rho)\ge\int_0^\infty e^{-t}\ln\frac{t}{\kappa\rho}\,dt=-\ln(\kappa\rho)-\gamma .
$$

It remains to average $\ln\rho$ over the plane. The variable $t=\rho^2/b^2$ has density $e^{-t}$, so $\langle\ln\rho\rangle=\ln b+\tfrac12\langle\ln t\rangle=\ln b-\gamma/2$. Hence $\langle1/r\rangle\ge2\kappa(-\ln\kappa-\ln b-\gamma/2)$, and

$$
-w\le\langle H\rangle\le\kappa^2+\frac{\beta}{b^2}+4\kappa\left(\ln\kappa+\ln b+\frac\gamma2\right).
$$

The derivative of the right side with respect to $b$ is $-2\beta/b^3+4\kappa/b$, which vanishes at $b^2=\beta/(2\kappa)$. There $\beta/b^2=2\kappa$ and $4\kappa\ln b=-2\kappa(L+\ln2+\ln\kappa)$. Collecting terms,

$$
-w\le\kappa^2-2\kappa\left[L+\ln2-\gamma-1-\ln\kappa\right].
$$

Choose $\kappa=K$, where the bracket equals $K$ itself:

$$
K+\ln K=L+\ln2-\gamma-1 .
$$

The left side rises from $-\infty$ to $\infty$, so there is one such $K$. The right side of the energy bound becomes $K^2-2K^2$, and therefore

$$
w\ge K^2 .
$$

Let $\delta=1+\gamma-\ln2\approx0.884$. Once $L\ge1+\delta$ we have $K\ge1$, so $\ln K\ge0$ and $K\le L-\delta<L$. Then $\ln K<\ln L$, and the equation for $K$ gives $K\ge L-\ln L-\delta$.

This calculation also shows where the logarithm comes from. A heavy transverse mass lets the electron contract to a radius $b=\sqrt{\beta/2K}$ about the axis. The kinetic cost of this in the trial state, $\beta/b^2=2K$, is small beside $K^2$ only when $K$ is large. Along the axis it remains light and spreads over a length of order $1/K$, which is much larger than $b$. Between these two lengths it feels the one-dimensional tail $-2/|z|$, whose integral is logarithmic. In one dimension a shallow, narrow well $-v$ binds with decay constant $\frac12\int v\,dz$. The tail supplies about $2\ln[1/(Kb)]$, which is $L$ up to a term of order $\ln L$. The energy is the square of the decay constant, hence $L^2$.

A trial state cannot exclude stronger binding. For that, the Hamiltonian must be bounded from below. Choose any length $R>0$ and set $v=2/r$ for $|z|<R$ and $v=0$ elsewhere. Outside the interval $2/r\le2/R$, so everywhere $2/r\le2/R+v$. At fixed $\rho$,

$$
\int_{-\infty}^{\infty}v\,dz=4\operatorname{arsinh}\frac R\rho .
$$

For a function $f(z)$ that vanishes at infinity, $|f(z)|^2$ is the integral of $2\,\mathrm{Re}(f^*f')$ from $-\infty$ to $z$, and also minus its integral from $z$ to $\infty$. Half the sum of the two expressions gives

$$
|f(z)|^2\le\int_{-\infty}^{\infty}|f||f'|\,dz\le\|f\|\,\|f'\| ,
$$

the last step being the Schwarz inequality. For $\|f\|=1$ and $V=\int v\,dz$, completing the square yields

$$
\|f'\|^2-\int v|f|^2dz\ge\|f'\|^2-V\|f'\|\ge-\frac{V^2}{4}.
$$

Applied on every line parallel to $z$, this means

$$
-\partial_z^2-\frac2r\ge-\frac2R-4\operatorname{arsinh}^2\frac R\rho ,
$$

as an inequality between expectation values in any state. The right side depends on $\rho$ alone and still diverges on the axis. The transverse kinetic energy must control that divergence. For any $a>0$, with $\hat{\boldsymbol\rho}$ the radial unit vector in the plane,

$$
0\le\int\left|\nabla_\perp f+a\hat{\boldsymbol\rho}f\right|^2d^2\rho
=\int\left(|\nabla_\perp f|^2+a^2|f|^2-\frac a\rho|f|^2\right)d^2\rho .
$$

The last term comes from the cross term $a\,\hat{\boldsymbol\rho}\cdot\nabla_\perp|f|^2$ by integration by parts, since the divergence of $\hat{\boldsymbol\rho}$ in the plane is $1/\rho$. A small circle about the origin contributes nothing as its radius vanishes. Thus $-\nabla_\perp^2\ge a/\rho-a^2$. Equality holds for $f=e^{-a\rho}$, the ground state of the planar Coulomb problem.

Set $a=q/\sqrt\beta$ with $q>0$, and $y=\operatorname{arsinh}(R/\rho)$, so that $1/\rho=\sinh y/R$. The two inequalities together give

$$
w\le\frac2R+q^2+\max_{y\ge0}\left[4y^2-\frac{q\sqrt\beta}{R}\sinh y\right].
$$

The bracket is zero at $y=0$ and tends to $-\infty$ at large $y$. Its maximum is therefore zero or lies at a stationary point, where

$$
8y=\frac{q\sqrt\beta}{R}\cosh y .
$$

Because $e^y\le2\cosh y=16yR/(q\sqrt\beta)$ and $1/\sqrt\beta=e^{L/2}$, such a point obeys $y\le L/2+\ln(16yR/q)$. Now take $R=1/L$ and $q^2=2L$. Doubling the inequality gives

$$
2y\le L+2\ln(2y)+\ln64-2\ln L-\ln(2L),
$$

or

$$
2y-2\ln(2y)\le L-3\ln L+\ln32 .
$$

The function $Y-2\ln Y$ has its minimum, $2-2\ln2\approx0.61$, at $Y=2$, and increases beyond it. The right side is never below its value at $L=3$, about $3.17$. The equation

$$
Y-2\ln Y=L-3\ln L+\ln32
$$

thus has a larger root $Y>2$, and no stationary point has $2y>Y$. Dropping the negative $\sinh$ term at the maximum leaves $4y^2\le Y^2$. The other terms are $2/R=2L$ and $q^2=2L$, so

$$
K^2\le w\le Y^2+4L .
$$

For $L\ge32$ the number $L$ satisfies $L-2\ln L\ge L-3\ln L+\ln32$, which places it at or beyond the larger root: $Y\le L$. Putting $\ln Y\le\ln L$ back into the equation for $Y$ gives $Y\le L-\ln L+\ln32$. For $L\ge32$, then,

$$
(L-\ln L-\delta)^2\le w\le(L-\ln L+\ln32)^2+4L .
$$

Both sides expand to $L^2-2L\ln L+O(L)$, because $\ln^2L$ grows more slowly than $L$. This proves the result, including the coefficient one of the squared logarithm and the coefficient $-2$ of the next term.

What is held fixed matters. The physical binding is $w\,\mathrm{Ry}_l$, and $\mathrm{Ry}_l$ is proportional to $m_l$. If the same mass ratio is reached by lowering $m_l$ at fixed $m_t$, the energy behaves as $m_l\ln^2(m_t/m_l)$ and tends to zero, although $w$ grows.

The opposite limit, $m_l\to\infty$ at fixed $m_t$, has no logarithm. In units built from $m_t$ the Hamiltonian is $-\nabla_\perp^2-(m_t/m_l)\partial_z^2-2/r$. Dropping the positive longitudinal kinetic energy and using $1/r\le1/\rho$, the planar inequality with $a=2$ gives a binding of at most $4\,\mathrm{Ry}_t$, where $\mathrm{Ry}_t$ is the Rydberg for mass $m_t$. The bound is reached in the limit. Take $e^{-2\rho}$ times a Gaussian in $z$ of width $d$, and let $d\to0$ slowly enough that $(m_t/m_l)/d^2\to0$; then $\langle1/r\rangle\to\langle1/\rho\rangle$ and the energy tends to $-4\,\mathrm{Ry}_t$. A disc-shaped state keeps a two-dimensional Coulomb problem with a finite ground energy, whereas a needle-shaped state approaches the one-dimensional problem, whose ground energy diverges. The conduction valleys of silicon and germanium have $m_l>m_t$, so they lie on the disc side.

The approach to the leading law is slow. For a mass ratio of 1000, $L=6.908$ and the equation for $K$ reads $K+\ln K=6.908+0.693-0.577-1=6.024$. Its solution is $K=4.516$, so $w\ge20.4$. The actual energy of that trial state, without the inequality for $\operatorname{arsinh}$, gives $21.8$. Diagonalizing the full $H$ in a set of anisotropic Gaussians gives $25.1$, while $L^2=47.7$. The same calculation at other ratios gives:

| $m_t/m_l$ | $K^2$ | $w$ | $L^2$ | $w/L^2$ |
|---|---|---|---|---|
| $10$ | 1.49 | 3.92 | 5.30 | 0.740 |
| $10^3$ | 20.4 | 25.1 | 47.7 | 0.526 |
| $10^6$ | 111.8 | 117.9 | 190.9 | 0.618 |
| $10^{12}$ | 556 | 564 | 763 | 0.739 |
| $10^{30}$ | 4100 | $4.11\times10^3$ | 4772 | 0.862 |

The quotient $w/L^2$ first falls and then rises. It must be large near equal masses, where $w=1$ but $L=0$. At large $L$ the negative term $-2L\ln L$ keeps it below one. At a ratio of $10^6$ the leading law exceeds the computed binding by 62% of that binding, whereas $K^2$ lies 5% below it. The ratio $10^{30}$ has no physical meaning and serves to show the limit. There $\sqrt w$ rises by 0.984 per unit of $L$, close to the limiting slope of one. Differentiating the equation for $K$ gives $dK/dL=K/(K+1)$, which is 0.985 at $K=64.0$, so most of the remaining deficit comes from the logarithmic correction.

The upper bound $Y^2+4L$ proves the asymptotic law but is a poor estimate: at a ratio of $10^6$ it is 274. A sharper upper limit comes from solving the line problem at each fixed $\rho$ instead of bounding it. If its ground energy is $-\kappa(\rho)^2$, then $H\ge-\beta\nabla_\perp^2-\kappa(\rho)^2$, again without an adiabatic assumption. Solved numerically, this planar problem limits $w$ to $118.2$ at a ratio of $10^6$, against $117.9$ from the full diagonalization. Freezing the heavy transverse motion while the line problem is solved is thus accurate to within 0.3% there.

A real case shows how far ordinary donors are from the limit. In 4H-SiC the electron is somewhat lighter along the $c$ axis than on average across it. Take $z$ along $c$, with rough typical values: mass $0.33\,m_0$ along $c$, $0.58\,m_0$ and $0.31\,m_0$ in the plane, and relative permittivity 10. Then

$$
\mathrm{Ry}_l=13.6\ \mathrm{eV}\times\frac{0.33}{10^2}=44.9\ \mathrm{meV},\qquad
a_l=0.0529\ \mathrm{nm}\times\frac{10}{0.33}=1.60\ \mathrm{nm}.
$$

The kinetic energy contains inverse masses, so the axial model uses $1/m_t=\frac12(1/0.58+1/0.31)/m_0$, or $m_t=0.404\,m_0$. The mass ratio is 1.22 and the diagonalization gives $w=1.143$, a binding of $1.143\times44.9=51$ meV. The leading law would give 1.8 meV, which is meaningless at so small a ratio.

The shallower nitrogen donor in 4H-SiC is bound by very roughly 50 to 60 meV and the deeper one by about 0.1 eV. The model has one valley and a point charge and cannot distinguish lattice sites, so its nearness to the first value does not validate it. Some of its omissions can be sized. The axial ground state, used as a trial state for the unequal in-plane masses, has the same energy as before, while giving both in-plane directions the heavier mass can only overestimate the binding; the in-plane anisotropy therefore adds between 0 and 13 meV. A permittivity of 9.7 instead of 10 adds 3 meV. Near the nucleus the dielectric screening fails. If the bare Coulomb attraction acts within a radius $r_c$, the first-order gain is

$$
\Delta E=2\pi r_c^2|\psi(0)|^2\frac{e^2}{4\pi\epsilon_0}\left(1-\frac1{\epsilon_r}\right),
$$

about 9 meV for an assumed $r_c=0.1$ nm. This number cannot be trusted, because such a core is about strong enough to bind an electron by itself. For a mass $m$, a bare Coulomb well cut off at $r_c$ has the zero-energy radial solution $u=\sqrt r\,J_1(\sqrt{8r/a})$ with $a=4\pi\epsilon_0\hbar^2/(me^2)$, and $u'$ is proportional to $J_0(\sqrt{8r/a})$. A bound state appears when $u'$ first vanishes at the cut-off, which happens at $r_c=0.72\,a$. For $m=0.376\,m_0$, the harmonic mean of the three masses, this is 0.10 nm. Spherical trial states see exactly this mean, so the inequality of the masses can only lower the threshold. First-order theory fails near that radius, so the central-cell shift is not sized here. Nonparabolicity of the band, coupling between equivalent valleys and the chemical difference between sites are also left out and not sized here.

The conditions of use matter as well. At 300 K the thermal energy is 26 meV, half the binding, so thermal ionization has to be included in any carrier density. A field $F$ lowers the Coulomb barrier by $2\sqrt{e^3F/(4\pi\epsilon)}$. This equals the binding at 0.046 MV/cm, far below the breakdown field of SiC, which is a few MV/cm; by this estimate the isolated-donor level cannot be used in those parts of a depletion region where the field exceeds 0.046 MV/cm. Tunnelling through the barrier can empty the level at lower fields too, so this is not a limit of safe use. With an effective radius $a^*=e^2/(8\pi\epsilon E_b)$, where $E_b$ is the binding energy, the rough overlap criterion $n^{1/3}a^*=0.25$ gives $n\approx6\times10^{18}\ \mathrm{cm^{-3}}$. The single-donor result needs a doping well below that.

Now keep the longitudinal mass and permittivity of this example and raise $m_t$ as a thought experiment. The root-mean-square transverse radius starts at 1.9 nm and falls to 0.31 nm, roughly the in-plane lattice spacing, at a mass ratio of only about 14. The model binding there is 212 meV, against 319 meV from $L^2$. At a ratio of 100 the radius is 0.08 nm. An envelope function narrower than a unit cell contradicts the assumption on which the effective-mass equation rests, so these larger bindings are properties of the equation and not predictions for a crystal.

A necessary condition for the logarithmic regime to be physical, besides a parabolic valley and static screening, is that the contracted radius, which the trial state estimates as $a_l\sqrt{m_l/(2Km_t)}$, stays well above the lattice spacing. For a mass ratio of 1000 the square root is $1/\sqrt{2\times4.516\times1000}=0.0105$, so for a lattice spacing of 0.31 nm, $a_l$ must be well above $0.31/0.0105\approx30$ nm. That requires a very small longitudinal mass, a large permittivity, or both. Even then, at this ratio $L^2$ is nearly twice the computed binding. The squared logarithm gives the limiting growth of the binding in this model; a value for a particular donor needs the full calculation.

## Numbers as computed

```
isotropic binding = 0.99999 Ry_l
mass ratio 1000: K = 4.5160, K^2 = 20.395 Ry_l
  trial-state binding = 21.781 Ry_l
line binding at rho=0.01 a_l: 28.984 Ry_l
  its bound at the best R: 55.700 Ry_l
ratio 1e+03: full 25.108, frozen-rho limit 25.428 Ry_l
ratio 1e+06: full 117.870, frozen-rho limit 118.160 Ry_l
ratio | L | K^2 | w | Y^2+4L | L^2 | w/L^2 | slope
  (energies in Ry_l; slope = d sqrt(w)/dL over one decade)
1e+01 | 2.303 | 1.488 | 3.924 | 61.34 | 5.302 | 0.7401 | 0.5954
1e+02 | 4.605 | 7.400 | 11.235 | 75.06 | 21.208 | 0.5298 | 0.7205
1e+03 | 6.908 | 20.395 | 25.108 | 107.94 | 47.717 | 0.5262 | 0.8017
1e+04 | 9.210 | 41.739 | 47.015 | 152.80 | 84.830 | 0.5542 | 0.8524
1e+06 | 13.816 | 111.791 | 117.870 | 274.07 | 190.868 | 0.6175 | 0.9063
1e+12 | 27.631 | 556.313 | 564.279 | 882.77 | 763.473 | 0.7391 | 0.9571
1e+30 | 69.078 | 4100.362 | 4112.226 | 4939.15 | 4771.708 | 0.8618 | 0.9840
L=1e+02: (bound-L^2+2L lnL)/L = -1.361, 10.898
L=1e+04: (bound-L^2+2L lnL)/L = -1.756, 10.932
L=1e+06: (bound-L^2+2L lnL)/L = -1.768, 10.932
inputs: m_c=0.33, in-plane 0.58, 0.31 m0, eps_r=10.0
Ry_l = 44.90 meV, a_l = 1.604 nm
mean in-plane mass = 0.4040 m0, ratio = 1.2244
binding = 1.1430 Ry_l = 51.32 meV
leading law L^2 = 1.84 meV
rms rho = 1.933 nm, rms z = 1.477 nm
rms rho = 0.31 nm at mass ratio 14.4
  binding there = 211.9 meV, L^2 law = 318.7 meV
  rms rho at mass ratio 100 = 0.0838 nm
in-plane anisotropy: adds 0 to 13.42 meV
eps_r 10.0 to 9.7: adds 3.22 meV
central cell, radius 0.1 nm: adds about 9.3 meV
thermal energy at 300 K = 25.85 meV
over-barrier ionizing field = 0.0457 MV/cm
donor-overlap density = 5.66e+18 cm^-3
```
